# Layering in square-well methane: what shifts the decay?

**Question.** A model methane liquid coexists with its vapour at packing fraction $\eta=0.30$. Far from a wall, how do the decay length and the spacing of the density layers respond when

1. the liquid is cooled along coexistence to $\eta=0.35$,
2. it is heated along coexistence to $\eta=0.22$,
3. the well is deepened at fixed temperature,
4. the wall is replaced,
5. the vapour side is taken instead of the liquid side?

## Conventions and model

- Pair potential: hard core of diameter $\sigma$, depth $\varepsilon$ out to $\lambda\sigma$, zero beyond.
- Assumed parameters: $\sigma=0.37$ nm, $\varepsilon/k_B=150$ K, $\lambda=1.5$. All results are the model's.
- $\eta=\pi\rho\sigma^3/6$, $K=\varepsilon/k_BT$. In formulas, $r$ and $z$ are in units of $\sigma$, $q$ in $1/\sigma$, $\rho$ in $1/\sigma^3$.
- $\hat c(q)=\frac{4\pi}{q}\int_0^\infty r\,c(r)\sin(qr)\,dr$ and $D(q)=1-\rho\hat c(q)$.

**Closure.** Take the Percus–Yevick hard-sphere $c(r)$ and add $K$ for all $r<\lambda$, core included:

$$c(r)=-(c_0+c_1r+c_3r^3)\,\Theta(1-r)+K\,\Theta(\lambda-r),$$

$$c_0=\frac{(1+2\eta)^2}{(1-\eta)^4},\quad c_1=-\frac{6\eta(1+\eta/2)^2}{(1-\eta)^4},\quad c_3=\frac{\eta c_0}{2}.$$

With $S_n(a)=\int_0^a r^n\sin(qr)\,dr$,

$$D(q)=1+\frac{24\eta}{q}\left[c_0S_1(1)+c_1S_2(1)+c_3S_4(1)-K S_1(\lambda)\right],$$

$$S_1(a)=\frac{\sin aq-aq\cos aq}{q^2},\qquad S_2(1)=\frac{2q\sin q+(2-q^2)\cos q-2}{q^3},$$

$$S_4(1)=\frac{(4q^3-24q)\sin q-(q^4-12q^2+24)\cos q+24}{q^5}.$$

**Coexistence.** Integrating $D(0)=\partial(\beta p)/\partial\rho$ gives

$$\frac{\pi\sigma^3}{6}\beta p=p_0-4K\lambda^3\eta^2,\qquad \beta\mu=m_0-8K\lambda^3\eta+\text{const}(T),$$

$$p_0=\frac{\eta(1+\eta+\eta^2)}{(1-\eta)^3},\qquad m_0=\ln\frac{\eta}{1-\eta}+\frac{14\eta-13\eta^2+5\eta^3}{2(1-\eta)^3}.$$

Choose the liquid $\eta$. Equal pressures give $K$ in terms of the vapour packing fraction $\eta_v$:

$$K=\frac{p_0(\eta)-p_0(\eta_v)}{4\lambda^3(\eta^2-\eta_v^2)}.$$

Equal chemical potentials then fix $\eta_v$. The temperature follows from $K$.

## The result to be used

The Ornstein–Zernike equation gives $\hat h=\hat c/D$. Beyond the range of $c(r)$, $h$ equals $h-c$, so

$$r h(r)=\frac{1}{2\pi^2\rho}\int_0^\infty q\sin(qr)\,\frac{(1-D)^2}{D}\,dq .$$

Close the contour in the upper half-plane. For simple zeros $q_n$ of $D$,

$$r h(r)=\frac{1}{2\pi\rho}\sum_n\frac{q_n e^{iq_nr}}{D'(q_n)} .$$

The zero with the smallest imaginary part survives at large $r$:

- $q=\pm a_1+ia_0$: $\;r h\to A\,e^{-a_0r}\cos(a_1r-\theta)$. Layers of spacing $2\pi/a_1$.
- $q=ia_0$: $\;r h\to A\,e^{-a_0r}$. No layers.

At a planar wall, $\rho(z)-\rho_b=\rho_bh_w(z)$ and $\hat h_w=\hat c_w/D$. The same zeros set the decay of the profile, without the factor $r$. Premises: $c_w$ decays faster than $e^{-a_0z}$, and $\hat c_w$ does not vanish at the leading zero.

The **Fisher–Widom line** is the set of states where the imaginary zero and the complex pair have equal $a_0$. Crossing it, $a_1$ jumps between zero and a finite value.

## Two handles for reasoning

**Complex pair.** Let $D$ have its minimum $D_m$ at $q_m$ near $2\pi$. A parabola there has the zeros

$$q\approx q_m\pm i\sqrt{2D_m/D''(q_m)} .$$

The structure factor is $1/D$. At equal curvature $D''(q_m)$, a higher peak thus means slower decay of the layers.

**Imaginary zero.** Along $q=is$, $D$ starts at $D(0)$, the reduced inverse compressibility. A softer liquid starts lower, so its zero is expected at smaller $s$.

## Calculated zeros along the liquid branch

| $\eta$ | $T$ (K) | $a_0\sigma$, imaginary zero | $a_0\sigma$, complex pair | $a_1\sigma$, complex pair | decay length (nm) |
|---|---|---|---|---|---|
| 0.35 | 132.8 | 1.78 | 0.530 | 6.23 | 0.699 |
| 0.30 | 152.1 | 1.46 | 0.778 | 6.11 | 0.475 |
| 0.25 | 168.9 | 1.10 | 1.03 | 6.00 | 0.360 |
| 0.24 | 171.9 | 1.02 | 1.08 | 5.98 | 0.363 |
| 0.22 | 177.3 | 0.859 | 1.19 | 5.94 | 0.431 |

The last column is $\sigma$ divided by the smaller $a_0\sigma$.

**Check on the choice of zeros.** In all five states, the imaginary zero and the complex pair together reproduce the Fourier integral for $r h(r)$ at $r=6.4\sigma$ within 3 percent. For $r>3\lambda$ the factor $(1-D)^2/D$ in that integral may be replaced by $(1-D)^4/D$. The difference, $(1-D)^2+(1-D)^3$, transforms to convolutions of two and three factors $c$, which vanish there.

## Change 1: cool the liquid

**Reasoning.** Cooling raises both $\eta$ and $K$. Denser packing sharpens the structure peak: $D_m$ falls and $D''(q_m)$ rises, so the layers reach farther. The spacing is tied to $q_m$ and should shrink a little.

**Size from the parabola.** $D_m$ drops from 0.386 to 0.231. The estimate of $a_0\sigma$ drops from 0.818 to 0.543, which lengthens the decay by a factor 1.51.

**Calculation.**

- The decay length grows from 0.475 to 0.699 nm, a factor 1.47.
- The spacing shrinks from 0.380 to 0.373 nm.
- From one layer to the next, the amplitude at a wall is multiplied by $e^{-2\pi a_0/a_1}$. This factor rises from 0.449 to 0.586.

## Change 2: heat the liquid

**Reasoning.** Two trends oppose each other.

- The structure peak weakens: $D_m$ rises and $D''(q_m)$ falls, so the complex pair moves away from the real axis.
- The liquid softens: $D(0)$ falls from 2.67 to 0.576. The imaginary zero moves towards the real axis.

If the two cross, layering gives way to monotonic decay. The decay length need not keep falling.

**Size from the parabola.** For the heated liquid, $a_0\sigma\approx1.32$ for the pair. This and the two estimates under change 1 agree with the calculated zeros within a quarter.

**Calculation.**

- At $\eta=0.25$ the complex pair still leads. At $\eta=0.24$ the imaginary zero leads. By continuity the Fisher–Widom crossover lies between 168.9 and 171.9 K.
- At $\eta=0.22$ the ultimate decay is monotonic, with length 0.431 nm.
- The decay length falls from the start state to $\eta=0.25$, then rises from $\eta=0.24$ to $\eta=0.22$. The response to heating changes sign.

**Where the monotonic term takes over.** The complex pair is still present at $\eta=0.22$. In $r h(r)$, its envelope equals the monotonic term at

$$r^*=\frac{1}{a_0^{\rm pair}-a_0^{\rm im}}\ln\frac{2\,|q/D'(q)|_{\rm pair}}{|q/D'(q)|_{\rm im}},$$

which is 3.22 nm here. Below $r^*$ the oscillation has the larger amplitude. The crossover concerns the ultimate decay and does not remove the near layers.

## Change 3: deepen the well at fixed temperature

**Reasoning.** In units of $\sigma$, and at fixed $\lambda$, the model contains $\varepsilon$ and $T$ through $K=\varepsilon/k_BT$ alone. A deeper well at fixed $T$ therefore acts like cooling at fixed depth. The sign is that of change 1: longer-ranged layers.

**Calculation.** Keep $T=152.1$ K and raise $\varepsilon/k_B$ from 150 to 172 K, that is by 14.6 percent. The coexisting liquid then has $\eta=0.35$, and the decay length becomes 0.699 nm, as in change 1.

## Change 4: replace the wall

**Reasoning.** The wall enters through $\hat c_w$, the numerator. The zeros belong to $D$, a property of the bulk liquid. Under the premises on $c_w$, the decay length and the spacing do not change. Amplitude and phase may.

**Calculation.** Take two model walls, $\hat c_w\propto q^2e^{-b^2q^2/2}$ with assumed widths $b=0.2\sigma$ and $b=0.3\sigma$, against the liquid at $\eta=0.30$. Compare $h_w$ at $z=6.2\sigma$ and one spacing farther out:

- first wall: ratio 0.449,
- second wall: ratio 0.449,
- predicted from the bulk zero: $e^{-2\pi a_0/a_1}=0.449$.

The size of the effect on $a_0$ and $a_1$ is zero.

## Change 5: look at the vapour side

**Reasoning.** Hold the liquid–vapour interface flat and fixed. Each tail decays into its own bulk phase, so each side has its own $D$. The terms beyond 1 in $D$ carry a factor $\eta$. In the dilute vapour they are weak near $q=2\pi$, so the complex pair should lie far from the real axis. Expect a monotonic tail.

**Calculation.** At $T=152.1$ K the vapour has $\eta_v=0.0219$.

- Its imaginary zero lies at $a_0\sigma=1.96$, a decay length of 0.188 nm.
- This zero alone reproduces $r h(r)$ of the vapour at $r=5.5\sigma$ within 5 percent.
- The vapour tail is monotonic and shorter than the layered liquid tail of 0.475 nm.

## Summary of signs

| Change | Decay length | Form of the tail |
|---|---|---|
| cool the liquid | longer | layered |
| heat the liquid | first shorter, then longer | layered, then monotonic |
| deepen the well, fixed $T$ | longer | layered |
| replace the wall | unchanged | layered |
| liquid side to vapour side | shorter | monotonic |